\section*{Rutherford stopping at keV energies: a wrong attempt and its repair}

\subsection*{Premises and problem}

An ion of atomic number $Z_1$, mass $M_1$ and laboratory energy $E$ collides elastically with free atoms ($Z_2$, $M_2$) at rest, one at a time. The motion is classical and non-relativistic. Units are Gaussian, and $C=Z_1Z_2e^2$. A collision with impact parameter $p$ and centre-of-mass deflection $\theta$ transfers the energy
\begin{equation}
T=\gamma E\sin^2\frac{\theta}{2},\qquad \gamma=\frac{4M_1M_2}{(M_1+M_2)^2}.
\label{eq:transfer}
\end{equation}
The nuclear stopping cross-section is
\begin{equation}
S_n=\int T\,d\sigma=\int_0^\infty T(p)\,2\pi p\,dp .
\label{eq:def}
\end{equation}
The model interaction is
\begin{equation}
V(r)=\frac{C}{r}\,e^{-r/a},
\label{eq:pot}
\end{equation}
with an assumed screening length $a=0.013$ nm. All stopping values below belong to this model. Define the centre-of-mass energy, the head-on Coulomb distance of approach and the reduced energy:
\begin{equation}
E_c=\frac{M_2E}{M_1+M_2},\qquad b=\frac{C}{E_c},\qquad \varepsilon=\frac{a}{b}.
\end{equation}

\textbf{Problem.} Phosphorus ($Z_1=15$, $M_1=31$ amu) enters silicon ($Z_2=14$, $M_2=28$ amu) at 2 MeV, so that $C=302$ eV\,nm and $\gamma=0.9974$. Find $S_n$ at entry and near the end of the track, where the ion has slowed to 2 keV.

\subsection*{The attempt (wrong)}

\textbf{Step 1.} For the potential $C/r$, Rutherford's relation $\tan(\theta/2)=b/2p$ and \eqref{eq:transfer} give
\begin{equation}
T_R(p)=\frac{\gamma E}{1+4p^2/b^2}.
\label{eq:TR}
\end{equation}

\textbf{Step 2.} Invert to $p^2=(b^2/4)(\gamma E/T-1)$ and use $b^2\gamma E/4=(M_1/M_2)C^2/E$:
\begin{equation}
d\sigma=\pi\,|d(p^2)|=\pi\frac{M_1}{M_2}\frac{C^2}{E}\frac{dT}{T^2}.
\label{eq:dsigma}
\end{equation}

\textbf{Step 3.} Let screening remove the distant collisions and leave the others unchanged, at every energy along the track:
\begin{equation}
T(p)=\begin{cases}T_R(p), & p\le p_c,\\ 0, & p>p_c,\end{cases}
\qquad p_c=\lambda a .
\label{eq:cut}
\end{equation}
The constant $\lambda=0.681$ is derived in \eqref{eq:lambda} below. The limits of the transfer are $T_{\max}=\gamma E$ and $T_{\min}=T_R(p_c)=\gamma E/(1+4\lambda^2\varepsilon^2)$.

\textbf{Step 4.} Integrate $T\,d\sigma$ between them, and call the result $S_R$:
\begin{equation}
S_R=\pi\frac{M_1}{M_2}\frac{C^2}{E}\ln\frac{T_{\max}}{T_{\min}}
=\pi\frac{M_1}{M_2}\frac{C^2}{E}\ln\left(1+4\lambda^2\varepsilon^2\right).
\label{eq:SR}
\end{equation}

\textbf{Step 5.} At entry $S_R=1.28$ eV\,nm$^2$. At 2 keV the same formula gives the \textbf{wrong answer} $0.491$ eV\,nm$^2$, and with it the wrong conclusion that nuclear stopping there is weaker than at entry.

\subsection*{The symptom}

Print the limits of the integral. At entry they are $T_{\min}=645$ eV and $T_{\max}=1.99$ MeV. At 2 keV they are $T_{\min}=1.989$ keV and $T_{\max}=1.995$ keV: the interval has almost closed. A collision just inside $p_c$ is given 99.7 per cent of the head-on transfer, and one just outside is given nothing. The cut-off, meant to discard weak collisions, is discarding hard ones.

The limit $\varepsilon\to0$ of \eqref{eq:SR} shows the same thing:
\begin{equation}
S_R\simeq\pi p_c^2\,\gamma E .
\label{eq:low}
\end{equation}
The nuclear charges have dropped out, and every counted collision acts as a head-on one.

Next check where the orbits of Step 1 turn. The root of $1-b/r-p^2/r^2=0$ is
\begin{equation}
r_{\min}=\frac{b}{2}+\sqrt{\frac{b^2}{4}+p^2}\;\ge\; b .
\end{equation}
At 2 keV, $b=24.5\,a$. The attempt turns the ion back with the full Coulomb force far outside the screening length, where \eqref{eq:pot} has removed that force.

\subsection*{The faulty line}

The fault is \eqref{eq:cut}, with the words ``at every energy''. That line needs two conditions:
\begin{itemize}
\item The large deflections take place at $r\ll a$, where $V\simeq C/r$.
\item The collisions with $p$ of order $a$, which screening alters, have small deflections.
\end{itemize}
Large Coulomb deflections occur at $r$ of order $b$, so both conditions require $b\ll a$, that is $\varepsilon\gg1$. Here $\varepsilon=E/E_*$, with
\begin{equation}
E_*=\frac{C}{a}\,\frac{M_1+M_2}{M_2}=49.0\ \text{keV}.
\end{equation}
Thus $\varepsilon=40.8$ at entry, but $\varepsilon=0.0408$ at 2 keV. At fixed $a$, $E_*$ grows with $Z_1$ and $M_1$, so a heavier ion violates the condition up to a higher energy.

\subsection*{The mended derivation}

Keep the screening inside the orbit. Put $\rho=r/a$ and $x=p/a$. Conservation of energy and angular momentum in \eqref{eq:pot} gives
\begin{equation}
\theta=\pi-2\int_{\rho_0}^\infty\frac{x\,d\rho}{\rho^2\sqrt{1-\dfrac{e^{-\rho}}{\varepsilon\rho}-\dfrac{x^2}{\rho^2}}}.
\label{eq:theta}
\end{equation}
The radicand vanishes at the turning point $\rho_0$, so
\begin{equation}
x^2=\rho_0^2-\frac{\rho_0e^{-\rho_0}}{\varepsilon}.
\end{equation}
A head-on collision turns at $\rho_h$, where $\rho_he^{\rho_h}=1/\varepsilon$. For $\rho_0\ge\rho_h$, $x^2$ increases with $\rho_0$, which can therefore serve as the integration variable in \eqref{eq:def}:
\begin{equation}
S_n=S_0\,s(\varepsilon),\qquad
S_0=\frac{\pi a^2\gamma E}{\varepsilon}=\frac{4\pi aCM_1}{M_1+M_2},
\end{equation}
\begin{equation}
s=\varepsilon\int_0^\infty\sin^2\frac{\theta}{2}\,2x\,dx
=\varepsilon\int_{\rho_h}^\infty\sin^2\frac{\theta}{2}
\left[2\rho_0-\frac{(1-\rho_0)e^{-\rho_0}}{\varepsilon}\right]d\rho_0 .
\label{eq:s}
\end{equation}
No condition on $\varepsilon$ has been used. The scale is $S_0=26.0$ eV\,nm$^2$, and in this unit \eqref{eq:SR} reads $s_R=\ln(1+4\lambda^2\varepsilon^2)/4\varepsilon$.

\textbf{High energy.} For $\varepsilon\gg1$, split \eqref{eq:s} at an $x_1$ with $1/\varepsilon\ll x_1\ll1$. Below $x_1$ the deflection is Rutherford's, and \eqref{eq:TR} gives
\begin{equation}
s_{\mathrm{in}}\simeq\frac{\ln(1+4\varepsilon^2x_1^2)}{4\varepsilon}\simeq\frac{\ln(2\varepsilon x_1)}{2\varepsilon}.
\end{equation}
Above $x_1$ the deflection is small. Integrate the transverse force along the straight path $r=\sqrt{p^2+z^2}$:
\begin{equation}
\theta\simeq-\frac{1}{2E_c}\int_{-\infty}^{\infty}\frac{\partial V}{\partial p}\,dz=\frac{K_1(x)}{\varepsilon},
\end{equation}
where $K_n$ is the modified Bessel function of the second kind. With $\sin^2(\theta/2)\simeq\theta^2/4$,
\begin{equation}
\begin{aligned}
s_{\mathrm{out}}&\simeq\frac{1}{2\varepsilon}\int_{x_1}^\infty xK_1^2(x)\,dx
=\frac{x_1^2}{4\varepsilon}\left[K_0(x_1)K_2(x_1)-K_1^2(x_1)\right]\\
&\simeq\frac{1}{2\varepsilon}\left(\ln\frac{2}{x_1}-\gamma_E-\frac12\right),
\end{aligned}
\end{equation}
with $\gamma_E$ Euler's constant. In the sum $x_1$ cancels:
\begin{equation}
s\simeq\frac{\ln(2\lambda\varepsilon)}{2\varepsilon},\qquad \lambda=2e^{-\gamma_E-1/2}.
\label{eq:lambda}
\end{equation}
This is the large-$\varepsilon$ form of $s_R$. It fixes the cut-off and establishes \eqref{eq:SR} for $\varepsilon\gg1$.

\textbf{Low energy.} For $\varepsilon\lesssim1$ no such $x_1$ exists, and \eqref{eq:theta} and \eqref{eq:s} are evaluated by quadrature. At 2 keV, $\rho_h=2.35$. Even a head-on collision turns where the screening factor $e^{-\rho}$ is 0.096, and every other collision turns farther out. At entry the head-on factor is 0.976.

\subsection*{Size of the error}

The table compares the cut-off formula \eqref{eq:SR} with the screened result \eqref{eq:s} as the ion slows down.

\begin{center}
\begin{tabular}{ccccc}
\hline
$E$ & $\varepsilon$ & $S_R$ (eV\,nm$^2$) & $S_n$ (eV\,nm$^2$) & $S_R/S_n$\\
\hline
2 MeV & 40.8 & 1.28 & 1.26 & 1.02\\
200 keV & 4.08 & 5.51 & 5.05 & 1.09\\
20 keV & 0.408 & 4.28 & 7.22 & 0.593\\
2 keV & 0.0408 & 0.491 & 3.61 & 0.136\\
\hline
\end{tabular}
\end{center}

At entry, 2 MeV, the cut-off formula is too high by 1.8 per cent. The ion reaches $\varepsilon=1$ with 2.5 per cent of its entry energy left. At 2 keV the formula is too low by a factor of 7.4.

The missing stopping lies beyond the cut-off. Since $T\le\gamma E$, collisions with $p\le p_c$ supply at most $\pi p_c^2\gamma E$, the value in \eqref{eq:low}. At 2 keV, at least 86 per cent of $S_n$ therefore comes from collisions that Step 3 discarded.

The conclusion of the attempt is reversed. It made the stopping at 2 keV 0.38 times the entry value; the screened orbits give $S_n=3.61$ eV\,nm$^2$, which is 2.9 times the entry value.